# Surface-limited carrier lifetime of a silicon wafer with two recombining faces: a numerical check

```python
"""
Lowest diffusion mode of a wafer with recombination at both faces.

Result under test: excess carriers in |x| < W/2 with diffusivity D and
surface recombination velocity S on both faces decay at late times with
    tau_s = W^2 / (4 D u^2),   u tan(u) = h = S W / (2 D),   0 < u < pi/2,
and W/(2S) + W^2/(12 D) < tau_s < W/(2S) + W^2/(pi^2 D).
Lengths are in cm and times in s inside the program.
The independent road is a finite-volume diffusion matrix built from fluxes.
"""
import numpy as np
from scipy import constants
from scipy.linalg import eigh_tridiagonal, expm
from scipy.optimize import brentq


def even_root(h, low=0.0, high=np.pi / 2):
    return brentq(lambda u: u * np.sin(u) - h * np.cos(u), low, high,
                  xtol=1e-15)


def odd_root(h):
    return brentq(lambda u: u * np.cos(u) + h * np.sin(u),
                  np.pi / 2, np.pi, xtol=1e-15)


def surface_lifetime(width, velocity, diffusivity):
    u = even_root(velocity * width / (2 * diffusivity))
    return width**2 / (4 * diffusivity * u**2)


def loss_matrix(width, s_left, s_right, diffusivity, cells, bulk_rate=0.0):
    """Diagonal and off-diagonal of the loss operator, from cell fluxes."""
    dx = width / cells
    diagonal = np.full(cells, 2 * diffusivity / dx**2)
    for index, velocity in ((0, s_left), (-1, s_right)):
        # half a cell of diffusion in series with the surface sink
        conductance = 1 / (1 / velocity + dx / (2 * diffusivity))
        diagonal[index] = diffusivity / dx**2 + conductance / dx
    off_diagonal = np.full(cells - 1, -diffusivity / dx**2)
    return diagonal + bulk_rate, off_diagonal


def assert_close(value, reference, tolerance):
    assert abs(value / reference - 1) < tolerance, (value, reference)


# Wafer and its ideal solution
W, S, D = 200e-4, 100.0, 30.0
h = S * W / (2 * D)
u0 = even_root(h)
u1 = odd_root(h)
u2 = even_root(h, np.pi, 1.5 * np.pi)
tau0, tau1, tau2 = [W**2 / (4 * D * u**2) for u in (u0, u1, u2)]
face_ratio = u0 / np.tan(u0)
mode_fraction = 2 * np.sin(u0)**2 / (u0 * (u0 + np.sin(u0) * np.cos(u0)))
tau_reservoir = W / (2 * S)
tau_lower = tau_reservoir + W**2 / (12 * D)
tau_upper = tau_reservoir + W**2 / (np.pi**2 * D)

# Test: three lowest decay rates and the face-to-mean density ratio
cells = 400
diag, off = loss_matrix(W, S, S, D, cells)
rates, vectors = eigh_tridiagonal(diag, off, select='i', select_range=(0, 2))
tau_numeric = 1 / rates[0]
assert_close(tau_numeric, tau0, 1e-6)
assert_close(1 / rates[1], tau1, 1e-4)   # grid error grows with mode number
assert_close(1 / rates[2], tau2, 1e-4)
profile = vectors[:, 0]
link = 2 * D * cells / W
face_density = profile[0] * link / (link + S)
assert_close(face_density / profile.mean(), face_ratio, 1e-5)

# Test: bulk and surface rates add
tau_bulk = 1e-3
tau_with_bulk = 1 / (1 / tau0 + 1 / tau_bulk)
diag_b, off_b = loss_matrix(W, S, S, D, cells, 1 / tau_bulk)
rate_b = eigh_tridiagonal(diag_b, off_b, eigvals_only=True,
                          select='i', select_range=(0, 0))[0]
assert_close(1 / rate_b, tau_with_bulk, 1e-6)

# Test: decay in time after a uniform start and after a one-face pulse
small = 200
diag_t, off_t = loss_matrix(W, S, S, D, small)
generator = -(np.diag(diag_t) + np.diag(off_t, 1) + np.diag(off_t, -1))
step = 10e-6
propagator = expm(generator * step)
uniform = np.ones(small)
pulse = np.zeros(small)
pulse[0] = small
for start in (uniform, pulse):
    first = propagator @ start
    second = propagator @ first
    assert_close(step / np.log(first.mean() / second.mean()), tau0, 1e-5)
    if start is uniform:
        fraction_numeric = first.mean()**2 / second.mean()
        assert_close(1 - fraction_numeric, 1 - mode_fraction, 1e-2)

# Test: partial fractions, bounds over six decades of h, next series term
k = np.arange(1, 200001)
for u in (u0, 1.0, 1.5):
    series = 2 * np.sum(1 / (k**2 * np.pi**2 - u**2))
    # the truncated tail of the sum is about 1e-6
    assert abs(series - (1 / u**2 - 1 / (u * np.tan(u)))) < 2e-6
for h_test in np.logspace(-3, 3, 25):
    excess = 1 / even_root(h_test)**2 - 1 / h_test
    assert 1 / 3 < excess < 4 / np.pi**2
h_small = 0.01
slope = (1 / even_root(h_small)**2 - 1 / h_small - 1 / 3) / h_small
assert_close(slope, 1 / 45, 1e-2)
assert tau_lower < tau_numeric < tau_upper

# Effects left out, with rough typical silicon parameters
T = 300.0
thermal_voltage = constants.k * T / constants.e
acceptors, intrinsic = 1e16, 1e10
D_hole = 12.0
radiative, auger = 5e-15, 1e-30
intrinsic_rate = radiative * acceptors + auger * acceptors**2
tau_intrinsic = 1 / (1 / tau0 + intrinsic_rate)


def injected_case(ratio):
    """Ambipolar D and surface trap statistics, midgap traps, equal S."""
    n = ratio * acceptors
    p = acceptors + n
    d_amb = (n + p) / (n / D_hole + p / D)
    surface_rate = (n * p - intrinsic**2) / (
        (n + intrinsic) / S + (p + intrinsic) / S)
    s_eff = surface_rate / n
    return d_amb, s_eff, surface_lifetime(W, s_eff, d_amb)


permittivity = 11.7 * constants.epsilon_0 / 100      # F/cm
bending = 2 * thermal_voltage * np.log(acceptors / intrinsic)
depletion = np.sqrt(2 * permittivity * bending / (constants.e * acceptors))
tau_depleted = surface_lifetime(W - 2 * depletion, S, D)
diag_u, off_u = loss_matrix(W, 50.0, 150.0, D, cells)
tau_unequal = 1 / eigh_tridiagonal(diag_u, off_u, eigvals_only=True,
                                   select='i', select_range=(0, 0))[0]
side = 10.0
edge_rate = 2 * D * (np.pi / side)**2
tau_edges = 1 / (1 / tau0 + edge_rate)
T_hot = 350.0
D_hot = D * (T_hot / T)**(-1.4)
S_hot = S * (T_hot / T)**0.5
tau_hot = surface_lifetime(W, S_hot, D_hot)
cross_section, thermal_speed = 1e-15, 1e7
trap_density = S / (cross_section * thermal_speed)

us = 1e6
print(f"thickness W = {W*1e4:.0f} um")
print(f"surface recombination velocity S = {S:.0f} cm/s")
print(f"diffusivity D = {D:.0f} cm2/s")
print(f"h = S W/(2D) = {h:.6f} (dimensionless)")
print(f"lowest root u = {u0:.6f} rad")
print(f"u squared = {u0**2:.7f} (dimensionless)")
print(f"wave number alpha = {2*u0/W:.4f} 1/cm")
print(f"decay rate D alpha^2 = {1/tau0:.1f} 1/s")
print(f"surface-limited lifetime = {tau0*us:.4f} us")
print(f"same, finite-volume matrix = {tau_numeric*us:.4f} us")
print(f"W/(2S) = {tau_reservoir*us:.4f} us")
print(f"W^2/(12D) = {W**2/(12*D)*us:.4f} us")
print(f"lower bound = {tau_lower*us:.4f} us")
print(f"upper bound = {tau_upper*us:.4f} us")
print(f"lifetime minus lower bound = {(tau0-tau_lower)*us:.5f} us")
print(f"face density / mean density = {face_ratio:.5f}")
print(f"face density / centre density = {np.cos(u0):.5f}")
print(f"first odd root = {u1:.5f} rad, lifetime = {tau1*us:.4f} us")
print(f"second even root = {u2:.5f} rad, lifetime = {tau2*us:.4f} us")
print(f"uniform start, share outside lowest mode = {1-mode_fraction:.3e}")
print("Neglected effects, rough silicon parameters:")
print(f"temperature = {T:.0f} K, acceptors = {acceptors:.0e} cm^-3")
print(f"electron mobility implied by D = {D/thermal_voltage:.0f} cm2/Vs")
print(f"bulk lifetime = {tau_bulk*us:.0f} us")
print(f"lifetime with bulk loss = {tau_with_bulk*us:.2f} us")
print(f"radiative coefficient = {radiative:.0e} cm3/s")
print(f"Auger coefficient = {auger:.0e} cm6/s")
print(f"radiative + Auger rate = {intrinsic_rate:.0f} 1/s")
print(f"lifetime with radiative + Auger = {tau_intrinsic*us:.2f} us")
print(f"hole diffusivity = {D_hole:.0f} cm2/s")
for ratio in (0.01, 0.10):
    d_amb, s_eff, tau_injected = injected_case(ratio)
    print(f"injection {ratio*100:.0f} %: D = {d_amb:.2f} cm2/s, "
          f"S = {s_eff:.2f} cm/s, lifetime = {tau_injected*us:.2f} us")
print(f"intrinsic density = {intrinsic:.0e} cm^-3")
print(f"band bending at strong inversion = {bending:.3f} V")
print(f"depletion width per face in the dark = {depletion*1e4:.3f} um")
print(f"lifetime, thinner wafer, electron storage ignored = {tau_depleted*us:.2f} us")
print(f"lifetime, faces 50 and 150 cm/s = {tau_unequal*us:.2f} us")
print(f"square wafer side = {side:.0f} cm")
print(f"absorbing-edge rate, slowest lateral mode = {edge_rate:.2f} 1/s")
print(f"lifetime of that mode, not of the early decay = {tau_edges*us:.2f} us")
print(f"at {T_hot:.0f} K: D = {D_hot:.2f} cm2/s, S = {S_hot:.2f} cm/s")
print(f"lifetime at {T_hot:.0f} K = {tau_hot*us:.2f} us")
print(f"capture cross-section = {cross_section:.0e} cm2")
print(f"thermal speed = {thermal_speed:.0e} cm/s")
print(f"surface trap density for this S = {trap_density:.1e} cm^-2")
print("all assertions hold")
```

Printed output:

```
thickness W = 200 um
surface recombination velocity S = 100 cm/s
diffusivity D = 30 cm2/s
h = S W/(2D) = 0.033333 (dimensionless)
lowest root u = 0.181566 rad
u squared = 0.0329662 (dimensionless)
wave number alpha = 18.1566 1/cm
decay rate D alpha^2 = 9889.9 1/s
surface-limited lifetime = 101.1136 us
same, finite-volume matrix = 101.1136 us
W/(2S) = 100.0000 us
W^2/(12D) = 1.1111 us
lower bound = 101.1111 us
upper bound = 101.3509 us
lifetime minus lower bound = 0.00245 us
face density / mean density = 0.98899
face density / centre density = 0.98356
first odd root = 1.59173 rad, lifetime = 1.3156 us
second even root = 3.15217 rad, lifetime = 0.3355 us
uniform start, share outside lowest mode = 2.430e-05
Neglected effects, rough silicon parameters:
temperature = 300 K, acceptors = 1e+16 cm^-3
electron mobility implied by D = 1160 cm2/Vs
bulk lifetime = 1000 us
lifetime with bulk loss = 91.83 us
radiative coefficient = 5e-15 cm3/s
Auger coefficient = 1e-30 cm6/s
radiative + Auger rate = 150 1/s
lifetime with radiative + Auger = 99.60 us
hole diffusivity = 12 cm2/s
injection 1 %: D = 29.57 cm2/s, S = 99.02 cm/s, lifetime = 102.12 us
injection 10 %: D = 26.67 cm2/s, S = 91.67 cm/s, lifetime = 110.34 us
intrinsic density = 1e+10 cm^-3
band bending at strong inversion = 0.714 V
depletion width per face in the dark = 0.304 um
lifetime, thinner wafer, electron storage ignored = 100.80 us
lifetime, faces 50 and 150 cm/s = 101.94 us
square wafer side = 10 cm
absorbing-edge rate, slowest lateral mode = 5.92 1/s
lifetime of that mode, not of the early decay = 101.05 us
at 350 K: D = 24.18 cm2/s, S = 108.01 cm/s
lifetime at 350 K = 93.96 us
capture cross-section = 1e-15 cm2
thermal speed = 1e+07 cm/s
surface trap density for this S = 1.0e+10 cm^-2
all assertions hold
```
